# Delocalization index of a polar two-electron bond: a program that tests the result

```python
"""Delocalization index of a two-electron, two-orbital bond.

Result under test: delta = -2 cov(N_A, N_B) = 1 - q^2 for one doubly filled
orbital, where q = N_B - 1 is the charge moved from atom A to atom B.
For orthonormal orbitals with on-site energies +Delta (A), -Delta (B) and
hopping -t this gives delta = t^2 / (t^2 + Delta^2).
Also tested: nonzero overlap s, three ways to divide the electrons between
atoms, on-site repulsion U, and a nonpolar half-filled ring.
Energies are in eV, lengths in units of the bond length R.
"""
import numpy as np
from scipy.linalg import eigh, sqrtm
from scipy.special import erfc


def covariance_index(half_split, hopping, repulsion=0.0):
    """Return delta and q from the ground state in the full pair space."""
    one = np.array([[half_split, -hopping], [-hopping, -half_split]])
    identity = np.eye(2)
    pair_h = np.kron(one, identity) + np.kron(identity, one)
    pair_h += np.diag([repulsion, 0.0, 0.0, repulsion])
    state = np.linalg.eigh(pair_h)[1][:, 0]
    probability = state**2
    number_a = np.array([2.0, 1.0, 1.0, 0.0])
    number_b = np.array([0.0, 1.0, 1.0, 2.0])
    mean_a = probability @ number_a
    mean_b = probability @ number_b
    covariance = probability @ (number_a * number_b) - mean_a * mean_b
    return -2 * covariance, mean_b - 1


# Orthonormal orbitals
t = 2.0
print(f"hopping t = {t:.1f} eV")
for delta_e in [0.0, 0.5, 1.0, 2.0, 4.0, 8.0]:
    index, charge = covariance_index(delta_e, t)
    assert abs(index - t**2 / (t**2 + delta_e**2)) < 1e-12
    assert abs(charge - delta_e / np.hypot(delta_e, t)) < 1e-12
    assert abs(index - (1 - charge**2)) < 1e-12
    print(f"Delta = {delta_e:.1f} eV: q = {charge:.4f} e, delta = {index:.4f}")
scan = np.array([covariance_index(x, t)[0] for x in np.linspace(0, 20, 201)])
assert np.all(np.diff(scan) < 0)
assert abs(covariance_index(-3.0, t)[0] - covariance_index(3.0, t)[0]) < 1e-12
far = 200.0
assert abs(covariance_index(far, t)[0] * (far / t)**2 - 1) < 2e-4

# Two mirror-related Gaussians, divided at the midplane x = 0
alpha = 3.0
nodes, weights = np.polynomial.legendre.leggauss(70)
half_length = 5.0
x_right = half_length * (nodes + 1) / 2
w_right = half_length * weights / 2
x = np.concatenate([-x_right, x_right])
w = np.concatenate([w_right, w_right])
in_a = x < 0
in_b = x > 0
norm = (2 * alpha / np.pi)**0.25
phi_a = norm * np.exp(-alpha * (x + 0.5)**2)
phi_b = norm * np.exp(-alpha * (x - 0.5)**2)
s = np.sum(w * phi_a * phi_b)
tail = np.sum((w * phi_a**2)[in_b])
assert abs(s - np.exp(-alpha / 2)) < 1e-10
assert abs(tail - 0.5 * erfc(np.sqrt(2 * alpha) / 2)) < 1e-10
overlap = np.array([[1.0, s], [s, 1.0]])
root_overlap = np.real(sqrtm(overlap))


def pair_density_index(psi):
    """Integrate the pair density of an explicit two-electron determinant."""
    up = np.array([psi, np.zeros_like(psi)])
    down = np.array([np.zeros_like(psi), psi])
    determinant = (np.einsum("ai,bj->aibj", up, down)
                   - np.einsum("ai,bj->aibj", down, up)) / np.sqrt(2)
    rho2 = 2 * np.sum(determinant**2, axis=(0, 2))
    rho = rho2 @ w
    hole = np.outer(rho, rho) - rho2
    return 2 * (w * in_a) @ hole @ (w * in_b)


def overlap_indices(half_split, mean_energy, h):
    """Return Loewdin, Mayer and real-space indices by diagonalization."""
    matrix = np.array([[mean_energy + half_split, h],
                       [h, mean_energy - half_split]])
    c = eigh(matrix, overlap)[1][:, 0]
    density = 2 * np.outer(c, c)
    loewdin = (root_overlap @ density @ root_overlap)[0, 1]**2
    ps = density @ overlap
    mayer = ps[0, 1] * ps[1, 0]
    real_space = pair_density_index(c[0] * phi_a + c[1] * phi_b)
    return np.array([loewdin, mayer, real_space])


def predicted_indices(half_split, mean_energy, h):
    """Return the same three indices from the derived charges."""
    g = h - mean_energy * s
    q_l = half_split / np.sqrt(half_split**2 + g**2 / (1 - s**2))
    q_m = q_l / np.sqrt(1 - s**2)
    q_r = (1 - 2 * tail) * q_m
    return 1 - np.array([q_l, q_m, q_r])**2


h_ab = -2.0
print(f"Gaussian exponent times R^2 = {alpha:.1f}")
print(f"overlap s = {s:.4f}, density tail lambda = {tail:.4f}")
print(f"off-diagonal element h = {h_ab:.1f} eV, mean energy e = 0 eV")
for delta_e in [0.0, 2.0, 4.0, 12.0]:
    found = overlap_indices(delta_e, 0.0, h_ab)
    assert np.allclose(found, predicted_indices(delta_e, 0.0, h_ab), atol=1e-9)
    print(f"Delta = {delta_e:.1f} eV: Loewdin {found[0]:.4f}, "
          f"Mayer {found[1]:.4f}, real space {found[2]:.4f}")
assert np.allclose(overlap_indices(3.0, -5.0, -4.0),
                   predicted_indices(3.0, -5.0, -4.0), atol=1e-9)
curves = np.array([overlap_indices(d, 0.0, h_ab)
                   for d in np.linspace(0, 20, 41)])
assert np.all(np.diff(curves, axis=0) < 0)
crossing = abs(h_ab) / s
assert abs(overlap_indices(crossing, 0.0, h_ab)[1]) < 1e-9
assert overlap_indices(1.1 * crossing, 0.0, h_ab)[1] < 0
print(f"Mayer index crosses zero at Delta = {crossing:.3f} eV")
mayer_limit = 1 - 1 / (1 - s**2)
real_limit = 1 - (1 - 2 * tail)**2 / (1 - s**2)
extreme = overlap_indices(1e5, 0.0, h_ab)
assert abs(extreme[1] - mayer_limit) < 1e-7
assert abs(extreme[2] - real_limit) < 1e-7
print(f"large-Delta limit, Mayer = {mayer_limit:.4f}")
print(f"large-Delta limit, real space = {real_limit:.4f}")

# On-site repulsion: outside the result for one doubly filled orbital
U = 8.0
correlated = []
print(f"on-site repulsion U = {U:.1f} eV, hopping t = {t:.1f} eV")
for delta_e in [0.0, 4.0, 12.0]:
    index, charge = covariance_index(delta_e, t, U)
    correlated.append(index)
    print(f"Delta = {delta_e:.1f} eV with U: q = {charge:.4f} e, "
          f"delta = {index:.4f}")
assert abs(correlated[0] - (1 - U / np.sqrt(U**2 + 16 * t**2))) < 1e-12
assert correlated[1] > correlated[0] > correlated[2]


def ring_bond(sites, strong, weak):
    """Return the index of a strong bond and the largest site charge."""
    matrix = np.zeros((sites, sites))
    for i in range(sites):
        j = (i + 1) % sites
        matrix[i, j] = matrix[j, i] = -(strong if i % 2 == 0 else weak)
    filled = np.linalg.eigh(matrix)[1][:, :sites // 2]
    density = 2 * filled @ filled.T
    return density[0, 1]**2, np.max(np.abs(np.diag(density) - 1))


# Nonpolar half-filled ring, one electron per orbital
sites = 202
equal, charge_equal = ring_bond(sites, 2.0, 2.0)
alternating, charge_alternating = ring_bond(sites, 2.0, 1.0)
assert abs(equal - (2 / (sites * np.sin(np.pi / sites)))**2) < 1e-10
assert abs(equal - 4 / np.pi**2) < 1e-4
assert max(charge_equal, charge_alternating) < 1e-10
assert equal < alternating < 1
print(f"ring of {sites} sites, equal hoppings 2 eV: delta = {equal:.4f}")
print(f"infinite equal-bond ring: delta = {4 / np.pi**2:.4f}")
print(f"ring, hoppings 2 and 1 eV: strong-bond delta = {alternating:.4f}")

print("all assertions hold")
```

Printed output:

```
hopping t = 2.0 eV
Delta = 0.0 eV: q = -0.0000 e, delta = 1.0000
Delta = 0.5 eV: q = 0.2425 e, delta = 0.9412
Delta = 1.0 eV: q = 0.4472 e, delta = 0.8000
Delta = 2.0 eV: q = 0.7071 e, delta = 0.5000
Delta = 4.0 eV: q = 0.8944 e, delta = 0.2000
Delta = 8.0 eV: q = 0.9701 e, delta = 0.0588
Gaussian exponent times R^2 = 3.0
overlap s = 0.2231, density tail lambda = 0.0416
off-diagonal element h = -2.0 eV, mean energy e = 0 eV
Delta = 0.0 eV: Loewdin 1.0000, Mayer 1.0000, real space 1.0000
Delta = 2.0 eV: Loewdin 0.5128, Mayer 0.4872, real space 0.5691
Delta = 4.0 eV: Loewdin 0.2083, Mayer 0.1668, real space 0.2998
Delta = 12.0 eV: Loewdin 0.0284, Mayer -0.0225, real space 0.1407
Mayer index crosses zero at Delta = 8.963 eV
large-Delta limit, Mayer = -0.0524
large-Delta limit, real space = 0.1156
on-site repulsion U = 8.0 eV, hopping t = 2.0 eV
Delta = 0.0 eV with U: q = -0.0000 e, delta = 0.2929
Delta = 4.0 eV with U: q = 0.4459 e, delta = 0.5410
Delta = 12.0 eV with U: q = 0.9707 e, delta = 0.0574
ring of 202 sites, equal hoppings 2 eV: delta = 0.4053
infinite equal-bond ring: delta = 0.4053
ring, hoppings 2 and 1 eV: strong-bond delta = 0.8728
all assertions hold
```
